# Phase-field dewetting with suppressed bulk transport and a checked surface flux: verification in Python

```python
# Result under test: the degenerate Cahn-Hilliard model
#   du/dt = div(M grad mu),  M = 6 Ms u^2 (1-u)^2 / eps,
#   mu = 6 gamma [ -eps lap(u) + u(1-u)(1-2u)/eps ]
# tends, as eps -> 0, to surface diffusion with flux -B d(kappa)/ds.
# u: 1 in film, 0 in vapour; eps: interface width parameter;
# gamma: surface energy; Ms: surface mobility; B = Ms*gamma;
# kappa: curvature, positive for a convex film; theta: contact angle.
# Reduced units: film thickness H = 1, gamma = Ms = B = 1.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.integrate import quad, trapezoid

THETA = np.deg2rad(120.0)
COS = np.cos(THETA)
T_START, T_END = 0.02, 0.20
SECTIONS = np.array([0.3, 0.6, 0.9])
WIDTH, HEIGHT = 3.3, 2.4
BULK_DISTANCE = 0.4


def force(u):
    return u * (1 - u) * (1 - 2 * u)


def force_slope(u):
    return 1 - 6 * u + 6 * u**2


def mobility(u, eps, law):
    if law == "quadratic":
        return 6 * u**2 * (1 - u)**2 / eps
    return np.abs(u * (1 - u)) / eps


def track(nodes, cos_angle, dt, steps):
    """Parametric finite elements for V = d2(kappa)/ds2.
    First node slides on x=0, last node slides on the substrate y=0."""
    X = nodes.copy()
    n = len(X)
    a = np.arange(n - 1)
    d = np.arange(n)
    for _ in range(steps):
        seg = np.diff(X, axis=0)
        c = 1 / np.hypot(seg[:, 0], seg[:, 1])
        normal = np.column_stack((-seg[:, 1], seg[:, 0]))
        w = np.zeros((n, 2))
        w[:-1] += normal / 2
        w[1:] += normal / 2
        K = np.zeros((n, n))
        K[a, a] += c
        K[a + 1, a + 1] += c
        K[a, a + 1] -= c
        K[a + 1, a] -= c
        A = np.zeros((3 * n, 3 * n))
        b = np.zeros(3 * n)
        A[d, d] = w[:, 0] / dt
        A[d, n + d] = w[:, 1] / dt
        A[:n, 2 * n:] = K
        b[:n] = np.sum(w * X, axis=1) / dt
        A[n:2 * n, :n] = K
        A[n + d, 2 * n + d] = -w[:, 0]
        b[2 * n - 1] = cos_angle
        A[2 * n:, n:2 * n] = K
        A[2 * n + d, 2 * n + d] = -w[:, 1]
        A[n, :] = 0
        A[n, 0] = 1
        b[n] = 0
        A[3 * n - 1, :] = 0
        A[3 * n - 1, 2 * n - 1] = 1
        b[3 * n - 1] = 0
        sol = np.linalg.solve(A, b)
        X = np.column_stack((sol[:n], sol[n:2 * n]))
        kappa = sol[2 * n:]
    return X, kappa


def film_curve(segments):
    flat = 1.5
    s = np.linspace(0, flat + np.pi / 2, segments + 1)
    arc = np.maximum(s - flat, 0)
    X = np.column_stack((np.minimum(s, flat) + np.sin(arc), np.cos(arc)))
    X[-1, 1] = 0
    return X


def height_at(X, x):
    m = np.argmax(X[:, 0])
    return np.interp(x, X[:m + 1, 0], X[:m + 1, 1])


def areas(X):
    out = []
    for x in SECTIONS:
        g = np.linspace(0, x, 401)
        out.append(trapezoid(height_at(X, g), g))
    return np.array(out)


def sharp_run(segments, dt):
    X0, _ = track(film_curve(segments), COS, dt, round(T_START / dt))
    X1, kappa = track(X0, COS, dt, round((T_END - T_START) / dt))
    mean = (areas(X1) - areas(X0)) / (T_END - T_START)
    length = np.hypot(*np.diff(X1, axis=0).T)
    mid = (X1[1:, 0] + X1[:-1, 0]) / 2
    m = np.argmax(mid)
    slope = np.diff(kappa) / length
    end = np.interp(SECTIONS, mid[:m + 1], slope[:m + 1])
    energy = length.sum() - COS * X1[-1, 0]
    return X0, X1, mean, end, energy


def depth_inside(curve, px, py):
    """Signed distance to the curve, positive inside the film."""
    last = curve[-1] - curve[-2]
    extra = curve[-1] + last / np.hypot(*last)
    P = np.vstack((curve, extra))
    A, S = P[:-1], np.diff(P, axis=0)
    rx = px[:, None] - A[:, 0]
    ry = py[:, None] - A[:, 1]
    t = (rx * S[:, 0] + ry * S[:, 1]) / np.sum(S**2, axis=1)
    t = np.clip(t, 0, 1)
    dist = np.hypot(rx - t * S[:, 0], ry - t * S[:, 1])
    k = np.argmin(dist, axis=1)
    row = np.arange(len(px))
    side = -rx[row, k] * S[k, 1] + ry[row, k] * S[k, 0]
    return np.where(side < 0, 1.0, -1.0) * dist[row, k]


def phase_field(curve, surface_height, eps, dx, steps, law):
    nx, ny = round(WIDTH / dx), round(HEIGHT / dx)

    def difference(n):
        return sp.diags([-np.ones(n - 1), np.ones(n - 1)], [0, 1],
                        shape=(n - 1, n))

    G = sp.vstack((sp.kron(difference(nx), sp.eye(ny)),
                   sp.kron(sp.eye(nx), difference(ny)))).tocsr() / dx
    average = abs(G) * (dx / 2)
    GT = G.T.tocsr()
    stiff = (GT @ G).tocsr()
    x = (np.arange(nx) + 0.5) * dx
    y = (np.arange(ny) + 0.5) * dx
    px, py = [q.ravel() for q in np.meshgrid(x, y, indexing="ij")]
    u = 1 / (1 + np.exp(-depth_inside(curve, px, py) / eps))
    wall = np.where(py < dx, 1.0, 0.0)
    faces = np.rint(SECTIONS / dx).astype(int)
    dt = (T_END - T_START) / steps
    identity = sp.eye(nx * ny, format="csr")

    def column_mass(v):
        col = v.reshape(nx, ny).sum(axis=1) * dx**2
        return np.array([col[:i].sum() for i in faces])

    start = column_mass(u)
    for _ in range(steps):
        M = mobility(u, eps, law)
        K = GT @ sp.diags(average @ M) @ G
        mu = (6 * eps * (stiff @ u) + 6 * force(u) / eps
              - 6 * COS * wall * u * (1 - u) / dx)
        slope = (6 * force_slope(u) / eps
                 - 6 * COS * wall * (1 - 2 * u) / dx)
        H = 6 * eps * stiff + sp.diags(slope)
        lhs = (identity + dt * (K @ H)).tocsc()
        change = splu(lhs).solve(-dt * (K @ mu))
        mu = mu + H @ change
        u = u + change
    mean = (column_mass(u) - start) / (T_END - T_START)
    M2, mu2 = M.reshape(nx, ny), mu.reshape(nx, ny)
    end = []
    for i in faces:
        local = (M2[i - 1] + M2[i]) / 2 * (mu2[i] - mu2[i - 1])
        end.append(local.sum())
    far = np.abs(y - surface_height) > BULK_DISTANCE
    share = np.abs(local[far]).sum() / np.abs(local).sum()
    energy = dx**2 * (3 * eps * np.sum((G @ u)**2)
                      + 3 * np.sum(u**2 * (1 - u)**2) / eps)
    energy -= COS * dx * np.sum(wall * (3 * u**2 - 2 * u**3))
    return mean, np.array(end), share, energy


def round_equilibrium(eps):
    """Equilibrium disc of radius 1: returns mu and u(centre) - 1."""
    n, h = 300, 0.01
    r = (np.arange(n) + 0.5) * h
    L = np.zeros((n, n))
    for i in range(n - 1):
        g = (i + 1) * h / h**2
        L[i, i] -= g / r[i]
        L[i, i + 1] += g / r[i]
        L[i + 1, i + 1] -= g / r[i + 1]
        L[i + 1, i] += g / r[i + 1]
    u = 1 / (1 + np.exp((r - 1) / eps)) + eps / 6
    mu = 1.0
    for _ in range(30):
        F = np.append(-eps * L @ u + force(u) / eps - mu / 6,
                      (u[99] + u[100]) / 2 - 0.5)
        J = np.zeros((n + 1, n + 1))
        J[:n, :n] = -eps * L + np.diag(force_slope(u) / eps)
        J[:n, n] = -1 / 6
        J[n, 99] = J[n, 100] = 0.5
        step = np.linalg.solve(J, -F)
        u += step[:n]
        mu += step[n]
        if np.max(np.abs(step)) < 1e-10:
            break
    assert np.max(np.abs(step)) < 1e-8
    return mu, u[0] - 1


# Normalization of energy and mobility, by quadrature of the profile
e0 = 0.1


def profile(z):
    return 1 / (1 + np.exp(-z / e0))


def energy_density(z):
    d = 1e-5
    du = (profile(z + d) - profile(z - d)) / (2 * d)
    u = profile(z)
    return 3 * e0 * du**2 + 3 * u**2 * (1 - u)**2 / e0


gamma_num = quad(energy_density, -3, 3, points=[0])[0]
ms_quad = quad(lambda z: mobility(profile(z), e0, "quadratic"),
               -3, 3, points=[0])[0]
ms_lin = quad(lambda z: mobility(profile(z), e0, "linear"),
              -3, 3, points=[0])[0]
assert max(abs(q - 1) for q in (gamma_num, ms_quad, ms_lin)) < 1e-5
print(f"Profile surface energy: {gamma_num:.5f} gamma")
print(f"Integrated mobility, quadratic law: {ms_quad:.5f} Ms")
print(f"Integrated mobility, linear law: {ms_lin:.5f} Ms")

# Gibbs-Thomson relation and bulk shift for a disc of radius H
disc = [round_equilibrium(e) for e in (0.16, 0.08)]
for e, (mu, shift) in zip((0.16, 0.08), disc):
    print(f"Disc eps={e:.2f} H: mu={mu:.4f} gamma/H, "
          f"u(0)-1={shift:.5f}, eps*mu/6={e * mu / 6:.5f}")
assert abs(disc[1][0] - 1) < 0.03
assert abs(disc[1][0] - 1) < abs(disc[0][0] - 1)
assert abs(disc[1][1] / (0.08 * disc[1][0] / 6) - 1) < 0.08

# Front tracker against the exact linear decay of a circle, mode 2
phi = np.linspace(np.pi / 2, 0, 61)
amp = 0.02
rad = 1 + amp * np.cos(2 * phi)
ring = np.column_stack((rad * np.cos(phi), rad * np.sin(phi)))
ring[0, 0] = ring[-1, 1] = 0
ring_end, _ = track(ring, 0.0, 2e-4, 250)
rate = -np.log((ring_end[-1, 0] - ring_end[0, 1]) / (2 * amp)) / 0.05
rate_theory = 2**2 * (2**2 - 1)
assert abs(rate / rate_theory - 1) < 0.01
print(f"Circle mode 2 decay: tracker {rate:.3f}, "
      f"theory {rate_theory:.3f} B/H^4")

# Sharp-interface reference for the retracting film
X0, X1, mean_ref, end_ref, energy_ref = sharp_run(60, 2e-4)
mean_rough = sharp_run(40, 4e-4)[2]
norm = np.linalg.norm
tracker_change = norm(mean_rough - mean_ref) / norm(mean_ref)
assert tracker_change < 0.03
print(f"Contact angle: {np.rad2deg(THETA):.0f} degrees")
print(f"Start and end time: {T_START:.2f}, {T_END:.2f} H^4/B")
print(f"Contact line: {X0[-1, 0]:.4f} -> {X1[-1, 0]:.4f} H")
print(f"Centre height: {X0[0, 1]:.4f} -> {X1[0, 1]:.4f} H")
print(f"Tracker change on coarser mesh: {100 * tracker_change:.2f} %")
print("Sections x:", np.round(SECTIONS, 2), "H")
print("Inward fluxes below are in B/H^2")
print("Sharp mean flux:", np.round(mean_ref, 4))
print("Sharp end flux: ", np.round(end_ref, 4))
print(f"Sharp free energy at end: {energy_ref:.4f} gamma*H")

# Phase field with decreasing width at fixed dx/eps
surface = height_at(X1, SECTIONS[-1])
widths = np.array([0.16, 0.12, 0.08])
STEPS = 60
runs, mean_err, end_err = [], [], []
for e in widths:
    run = phase_field(X0, surface, e, 0.625 * e, STEPS, "quadratic")
    runs.append(run)
    mean_err.append(norm(run[0] - mean_ref) / norm(mean_ref))
    end_err.append(norm(run[1] - end_ref) / norm(end_ref))
    print(f"Quadratic mobility, eps={e:.2f} H, dx={0.625 * e:.3f} H")
    print("  mean flux:", np.round(run[0], 4),
          f"error {100 * mean_err[-1]:.2f} %")
    print("  end flux: ", np.round(run[1], 4),
          f"error {100 * end_err[-1]:.2f} %")
    print(f"  bulk share at x=0.9 H: {100 * run[2]:.3f} %, "
          f"energy {run[3]:.4f} gamma*H")

order = np.log(mean_err[0] / mean_err[2]) / np.log(2)
limit = runs[2][0] + (runs[2][0] - runs[1][0]) * 0.08 / 0.04
limit_err = norm(limit - mean_ref) / norm(mean_ref)
print(f"Observed order of mean-flux error: {order:.2f}")
print("Mean flux extrapolated to eps=0:", np.round(limit, 4),
      f"error {100 * limit_err:.2f} %")

# Discretization error: finer grid and half the time step
fine = phase_field(X0, surface, 0.16, 0.075, 2 * STEPS, "quadratic")
grid_change = norm(fine[0] - runs[0][0]) / norm(mean_ref)
print(f"Time step: {(T_END - T_START) / STEPS:.4f} H^4/B")
print(f"Mean-flux change, finer dx and dt: {100 * grid_change:.2f} %")

# Linear mobility: bulk transport is not suppressed
linear = []
for e in widths[:2]:
    run = phase_field(X0, surface, e, 0.625 * e, STEPS, "linear")
    linear.append(run)
    err = norm(run[0] - mean_ref) / norm(mean_ref)
    print(f"Linear mobility, eps={e:.2f} H: mean flux",
          np.round(run[0], 4))
    print(f"  error {100 * err:.2f} %, "
          f"bulk share at x=0.9 H {100 * run[2]:.2f} %")

assert mean_err[0] > mean_err[1] > mean_err[2]
assert mean_err[2] < 0.12 and end_err[2] < 0.12
assert order > 0.5 and limit_err < 0.06
assert grid_change < 0.03
assert abs(runs[2][3] / energy_ref - 1) < 0.05
assert runs[2][2] < 0.06
assert linear[1][2] > 3 * runs[1][2]
assert linear[1][0][-1] > runs[1][0][-1]
print("checks complete")
```

It prints:

```
Profile surface energy: 1.00000 gamma
Integrated mobility, quadratic law: 1.00000 Ms
Integrated mobility, linear law: 1.00000 Ms
Disc eps=0.16 H: mu=1.0083 gamma/H, u(0)-1=0.01580, eps*mu/6=0.02689
Disc eps=0.08 H: mu=1.0014 gamma/H, u(0)-1=0.01283, eps*mu/6=0.01335
Circle mode 2 decay: tracker 11.987, theory 12.000 B/H^4
Contact angle: 120 degrees
Start and end time: 0.02, 0.20 H^4/B
Contact line: 2.3504 -> 2.1067 H
Centre height: 0.9995 -> 1.1139 H
Tracker change on coarser mesh: 0.01 %
Sections x: [0.3 0.6 0.9] H
Inward fluxes below are in B/H^2
Sharp mean flux: [0.1919 0.3894 0.5908]
Sharp end flux:  [0.2513 0.4874 0.6918]
Sharp free energy at end: 3.9992 gamma*H
Quadratic mobility, eps=0.16 H, dx=0.100 H
  mean flux: [0.2174 0.4394 0.6628] error 12.45 %
  end flux:  [0.278  0.5378 0.7592] error 10.01 %
  bulk share at x=0.9 H: 3.660 %, energy 3.9215 gamma*H
Quadratic mobility, eps=0.12 H, dx=0.075 H
  mean flux: [0.2058 0.4168 0.6304] error 6.84 %
  end flux:  [0.2662 0.5159 0.7303] error 5.68 %
  bulk share at x=0.9 H: 0.586 %, energy 3.9461 gamma*H
Quadratic mobility, eps=0.08 H, dx=0.050 H
  mean flux: [0.1977 0.4008 0.6071] error 2.83 %
  end flux:  [0.257  0.4985 0.7071] error 2.24 %
  bulk share at x=0.9 H: 0.026 %, energy 3.9666 gamma*H
Observed order of mean-flux error: 2.14
Mean flux extrapolated to eps=0: [0.1815 0.3688 0.5606] error 5.18 %
Time step: 0.0030 H^4/B
Mean-flux change, finer dx and dt: 0.83 %
Linear mobility, eps=0.16 H: mean flux [0.218  0.4451 0.6807]
  error 14.87 %, bulk share at x=0.9 H 18.04 %
Linear mobility, eps=0.12 H: mean flux [0.2141 0.4389 0.6717]
  error 13.30 %, bulk share at x=0.9 H 11.94 %
checks complete
```
